# The lamellar period of a strongly segregated symmetric diblock copolymer: a program that tests the result

```python
"""Lamellar period of a symmetric AB diblock melt in strong segregation.

Result under test:
    D = (32/(pi^2 sqrt(6)))^(1/3) * b * chi^(1/6) * N^(2/3)
D: full A+B period; b: statistical segment length (free chain: R^2 = N b^2);
N: segments per chain; chi: interaction parameter per segment volume v.
Energies are in kT. The self-consistent field (SCFT) part uses lengths in
units of sqrt(N) b and a chain contour running from 0 to 1.
"""
from functools import lru_cache
import numpy as np
from scipy import constants, sparse
from scipy.fft import dct
from scipy.integrate import quad
from scipy.optimize import linprog, minimize, minimize_scalar

PREFACTOR = (32 / (np.pi**2 * np.sqrt(6))) ** (1 / 3)


def period_formula(b, chi, N):
    return PREFACTOR * b * chi ** (1 / 6) * N ** (2 / 3)


# ---------- brush stretching ----------
def least_stretching_energy(bins_per_brush=20, beads=5):
    """Least energy per chain over all bead paths, for h = b = n = 1.

    Chains start from both walls of a domain of thickness 2h and may overlap;
    only the summed density is required to be uniform.
    """
    K, P = bins_per_brush, beads
    nb = 2 * K
    z = (np.arange(nb) + 0.5) / K
    step = 1 / P
    hop = 1.5 * (z[:, None] - z[None, :]) ** 2 / step
    last = hop + 1.5 * z[None, :] ** 2 / (step / 2)
    cost = np.concatenate([hop.ravel()] * (P - 2) + [last.ravel()])
    eye, ones = sparse.identity(nb), np.ones((1, nb))
    leave = sparse.kron(eye, ones)
    arrive = sparse.kron(ones, eye)
    rows = []
    for t in range(P - 2):
        blocks = [sparse.csr_matrix((nb, nb * nb)) for _ in range(P - 1)]
        blocks[t], blocks[t + 1] = arrive, -leave
        rows.append(sparse.hstack(blocks))
    fold = sparse.csr_matrix(np.hstack([np.eye(K), np.eye(K)[:, ::-1]]))
    density = sparse.hstack([leave] * (P - 2) + [leave + arrive])
    rows.append(fold @ density)
    rhs = np.concatenate([np.zeros(nb * (P - 2)), np.full(K, P / K)])
    answer = linprog(cost, A_eq=sparse.vstack(rows).tocsr(), b_eq=rhs,
                     bounds=(0, None), method="highs")
    assert answer.status == 0
    return answer.fun


brush_formula = np.pi**2 / 8
brush_lp = least_stretching_energy()
# five beads and a coarse position grid limit the accuracy to a few percent
assert -0.015 < brush_lp / brush_formula - 1 < 0.05

# Sample the end density by its inverse cumulative distribution.
u = (np.arange(2000) + 0.5) / 2000
ends = np.sqrt(1 - (1 - u) ** 2)
paths = ends[:, None] * np.cos(np.pi * u[None, :] / 2)
filling = np.histogram(paths, bins=10, range=(0, 1))[0] * 10 / paths.size
filling_error = np.max(np.abs(filling - 1))
assert filling_error < 0.01
velocity = np.diff(paths, axis=1) * 2000
brush_sampled = 1.5 * np.mean(velocity**2)
assert abs(brush_sampled / brush_formula - 1) < 0.003


# ---------- interfacial tension, as gamma*v/(kT), a length ----------
def numerical_tension(bA, bB, chi):
    """Minimize the interface functional on a grid, with phi = sin(theta)^2."""
    width = (bA + bB) / np.sqrt(6 * chi)
    n = 241
    dx = 12 * width / (n - 1)
    scale = 100.0

    def energy(inner):
        th = np.concatenate([[0.0], inner, [np.pi / 2]])
        mid, diff = (th[1:] + th[:-1]) / 2, np.diff(th)
        stiff = (bA**2 * np.cos(mid) ** 2 + bB**2 * np.sin(mid) ** 2) / 6
        slope = (bB**2 - bA**2) * np.sin(2 * mid) / 6
        value = np.sum(stiff * diff**2) / dx
        value += chi / 4 * np.sum(np.sin(2 * th) ** 2) * dx
        grad = chi / 2 * np.sin(4 * th) * dx
        grad[1:] += (2 * stiff * diff + 0.5 * slope * diff**2) / dx
        grad[:-1] += (-2 * stiff * diff + 0.5 * slope * diff**2) / dx
        return scale * value, scale * grad[1:-1]

    start = np.linspace(0, np.pi / 2, n)[1:-1]
    found = minimize(energy, start, jac=True, method="L-BFGS-B",
                     options=dict(maxiter=6000, maxfun=20000,
                                  ftol=1e-13, gtol=1e-7))
    return found.fun / scale


def tension_unequal(bA, bB, chi):
    return np.sqrt(chi) * quad(
        lambda p: np.sqrt((bA**2 * (1 - p) + bB**2 * p) / 6), 0, 1)[0]


b, chi, N, volume, T = 0.60, 0.040, 600, 0.12, 500.0
chiN = chi * N
tension_length = b * np.sqrt(chi / 6)
tension_grid = numerical_tension(b, b, chi)
# grid error is of second order in (step/width) = 1/20
assert abs(tension_grid / tension_length - 1) < 3e-3
strong_asym = numerical_tension(0.9, 0.5, chi)
assert abs(strong_asym / tension_unequal(0.9, 0.5, chi) - 1) < 5e-3

# ---------- period from the numerically found energies ----------
D = period_formula(b, chi, N)


def chain_energy(period):
    height, n_block = period / 4, N / 2
    stretch = 2 * brush_sampled * height**2 / (n_block * b**2)
    area = N * volume / (period / 2)
    return stretch + tension_grid / volume * area


D_numeric = minimize_scalar(chain_energy, bounds=(5, 100), method="bounded",
                            options=dict(xatol=1e-7)).x
assert abs(D_numeric / D - 1) < 3e-3
F_el = np.pi**2 * D**2 / (32 * N * b**2)
F_int = 2 * N * tension_length / D
F_min = F_el + F_int
assert abs(chain_energy(D) / F_min - 1) < 3e-3
stretch5 = 1.05
cost5 = F_min * ((stretch5**2 + 2 / stretch5) / 3 - 1)
cost5_numeric = chain_energy(1.05 * D_numeric) - chain_energy(D_numeric)
assert abs(cost5_numeric / cost5 - 1) < 0.01


# ---------- self-consistent field theory on half a period ----------
@lru_cache(maxsize=None)
def cosine_basis(M):
    C = dct(np.eye(M), norm="ortho", axis=0)
    kinetic = C.T @ (((np.pi * np.arange(M)) ** 2 / 6)[:, None] * C)
    return C, (kinetic + kinetic.T) / 2


def chain_statistics(w, L):
    """A density, ln Q and d(ln Q)/d(ln L); the B field is the mirror of w."""
    M = len(w)
    kinetic = cosine_basis(M)[1] / L**2
    lam, U = np.linalg.eigh(kinetic + np.diag(w))
    c = U.sum(axis=0)
    half = U @ (np.exp(-lam / 2) * c)
    other = half[::-1]
    d = U.T @ other
    Q = np.mean(half * other)
    gap = np.maximum(np.abs(lam[:, None] - lam[None, :]), 1e-12)
    low = np.minimum(lam[:, None], lam[None, :])
    G = np.exp(-low / 2) * (-np.expm1(-gap / 2)) / gap
    phi = np.sum(((U * c) @ G) * (U * d), axis=1) / Q
    weight = G * c[:, None] * d[None, :]
    stress = 4 * np.sum(weight * (U.T @ kinetic @ U)) / (M * Q)
    return phi, np.log(Q), stress


def residual(state, xN, fixed_log_L):
    w = state[:-1]
    phi, _, stress = chain_statistics(w, np.exp(state[-1]))
    field = xN * (phi[::-1] - 0.5) - (w - w[::-1]) / 2 - np.mean(w)
    end = stress if fixed_log_L is None else state[-1] - fixed_log_L
    return np.append(field, end)


def solve_scft(xN, M, fixed_L=None):
    """Return period, free energy per chain, interface width, A density."""
    L = PREFACTOR * xN ** (1 / 6) / 2 if fixed_L is None else fixed_L
    x = (np.arange(M) + 0.5) * L / M
    w = xN / 2 * np.tanh((x - L / 2) * np.sqrt(6 * xN))
    state = np.append(w, np.log(L))
    target = None if fixed_L is None else np.log(fixed_L)
    for _ in range(250):
        state[:-1] += 2.5 / xN * residual(state, xN, target)[:-1]
    r = residual(state, xN, target)
    for _ in range(30):
        if np.max(np.abs(r)) < 1e-7:
            break
        J = np.empty((M + 1, M + 1))
        for j in range(M + 1):
            shifted = state.copy()
            shifted[j] += 1e-6
            J[:, j] = (residual(shifted, xN, target) - r) / 1e-6
        move = np.linalg.solve(J, -r)
        fraction = min(1.0, 0.2 / max(abs(move[-1]), 1e-12))
        for _ in range(10):
            trial = state + fraction * move
            r_trial = residual(trial, xN, target)
            if np.linalg.norm(r_trial) < np.linalg.norm(r):
                break
            fraction /= 2
        state, r = trial, r_trial
    assert np.max(np.abs(r)) < 1e-7
    w, L = state[:-1], np.exp(state[-1])
    phi, lnQ, _ = chain_statistics(w, L)
    assert phi[0] > 0.9 and np.max(np.abs(phi + phi[::-1] - 1)) < 1e-6
    F = -lnQ + np.mean(xN * phi * phi[::-1] - 2 * w * phi)
    m = np.arange(M)
    norm = np.where(m == 0, np.sqrt(1 / M), np.sqrt(2 / M))
    coefficients = cosine_basis(M)[0] @ phi
    slope = np.sum(coefficients * norm * np.pi * m / L * np.sin(np.pi * m / 2))
    return 2 * L, F, 1 / abs(slope), phi


unit = np.sqrt(N) * b
D_scft, F_scft, w_scft, phi_scft = solve_scft(chiN, 40)
mesh_shift = (solve_scft(chiN, 28)[0] - D_scft) * unit
assert abs(mesh_shift) < 0.01
F_wide = solve_scft(chiN, 40, 1.05 * D_scft / 2)[1]
F_narrow = solve_scft(chiN, 40, 0.95 * D_scft / 2)[1]
assert F_wide > F_scft and F_narrow > F_scft
D_scft_low = solve_scft(0.9 * chiN, 40)[0]

strong = {50: 48, 100: 64, 200: 96}
scft_period = {xN: solve_scft(xN, M)[0] for xN, M in strong.items()}
ratio = {xN: p / (PREFACTOR * xN ** (1 / 6)) for xN, p in scft_period.items()}
mesh_strong = solve_scft(200, 72)[0] / scft_period[200] - 1
assert abs(mesh_strong) < 1e-3
exponent = np.log(scft_period[200] / scft_period[100]) / np.log(2)
# the ratio is still rising here and passes slightly above one at larger chi N
assert abs(ratio[200] - 1) < 0.08
assert abs(exponent - 1 / 6) < 0.04

# ---------- other neglected effects ----------
bA, bB = 0.63, 0.57
D_asym = (64 * N**2 * tension_unequal(bA, bB, chi)
          / (np.pi**2 * (1 / bA**2 + 1 / bB**2))) ** (1 / 3)


def energy_asym(p):
    blocks = sum(brush_sampled * (p / 4) ** 2 / (N / 2 * s**2)
                 for s in (bA, bB))
    return blocks + 2 * N * tension_asym_grid / p


tension_asym_grid = numerical_tension(bA, bB, chi)
D_asym_numeric = minimize_scalar(energy_asym, bounds=(5, 100),
                                 method="bounded").x
assert abs(D_asym_numeric / D_asym - 1) < 3e-3

width = 2 * b / np.sqrt(6 * chi)
gamma_kT = tension_length / volume
variance = np.log(D / width) / (2 * np.pi * gamma_kT)
box = 20 * D
n_max = int(box / width) + 1
n = np.arange(-n_max, n_max + 1)
q = 2 * np.pi / box * np.hypot(n[:, None], n[None, :])
kept = q[(q >= 2 * np.pi / D) & (q <= 2 * np.pi / width)]
variance_sum = np.sum(1 / (gamma_kT * kept**2)) / box**2
assert abs(variance_sum / variance - 1) < 0.02

kT_meV = constants.k * T / constants.e * 1e3
gamma_mN = gamma_kT * constants.k * T * 1e18 * 1e3

print("TESTS")
print(f"period prefactor: {PREFACTOR:.4f}")
print(f"brush energy coefficient pi^2/8: {brush_formula:.4f}")
print(f"  linear program over all bead paths: {brush_lp:.4f}")
print(f"  sampled cosine paths: {brush_sampled:.4f}")
print(f"largest error of uniform filling: {100*filling_error:.2f} %")
print(f"tension*v/kT, formula: {tension_length:.5f} nm")
print(f"tension*v/kT, grid minimum: {tension_grid:.5f} nm")
print(f"period from numerical energies: {D_numeric:.2f} nm")
for xN in strong:
    print(f"SCFT period / formula at chi N = {xN}: {ratio[xN]:.4f}")
print(f"mesh shift at chi N = 200: {100*mesh_strong:.4f} %")
print(f"SCFT exponent of chi, chi N 100 to 200: {exponent:.4f}")
print(f"exponent of the formula: {1/6:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"b = {b:.2f} nm, chi = {chi:.3f}, N = {N}")
print(f"v = {volume:.2f} nm^3, T = {T:.0f} K, chi N = {chiN:.1f}")
print("STRONG-SEGREGATION RESULTS")
print(f"chi^(1/6) = {chi**(1/6):.4f}, N^(2/3) = {N**(2/3):.2f}")
print(f"period D: {D:.2f} nm (= {10*D:.1f} angstrom)")
print(f"half-pitch D/2: {D/2:.2f} nm")
print(f"brush height D/4: {D/4:.2f} nm")
print(f"interface width w: {width:.2f} nm")
print(f"w/(D/2): {2*width/D:.3f}")
print(f"interfacial tension: {gamma_mN:.2f} mN/m")
print(f"area per chain: {2*N*volume/D:.2f} nm^2")
print(f"stretching energy: {F_el:.3f} kT per chain")
print(f"interfacial energy: {F_int:.3f} kT per chain")
print(f"total energy: {F_min:.3f} kT = {F_min*kT_meV:.1f} meV per chain")
print(f"cost of a 5 % wider period: {cost5:.5f} kT per chain")
print("NEGLECTED EFFECTS")
print(f"SCFT period: {D_scft*unit:.2f} nm")
print(f"  mesh shift, 28 against 40 points: {mesh_shift:.6f} nm")
print(f"  formula minus SCFT: {100*(D/(D_scft*unit)-1):.1f} % of SCFT")
print(f"SCFT interface width: {w_scft*unit:.2f} nm")
print(f"SCFT A fraction at A domain centre: {phi_scft[0]:.4f}")
print(f"SCFT energy: {F_scft:.3f} kT per chain")
print(f"SCFT cost of a 5 % wider period: {F_wide-F_scft:.5f} kT per chain")
print(f"SCFT cost of a 5 % narrower one: {F_narrow-F_scft:.5f} kT per chain")
print(f"chi down 10 %, formula: {100*(0.9**(1/6)-1):.2f} % in D")
print(f"chi down 10 %, SCFT: {100*(D_scft_low/D_scft-1):.2f} % in D")
print(f"b_A = {bA:.2f} nm, b_B = {bB:.2f} nm: {100*(D_asym/D-1):.2f} % in formula D")
print(f"capillary rms roughness: {np.sqrt(variance):.2f} nm")
print(f"  from explicit mode sum: {np.sqrt(variance_sum):.2f} nm")
print("OK")
```

Running it gives:

```
TESTS
period prefactor: 1.0980
brush energy coefficient pi^2/8: 1.2337
  linear program over all bead paths: 1.2542
  sampled cosine paths: 1.2337
largest error of uniform filling: 0.01 %
tension*v/kT, formula: 0.04899 nm
tension*v/kT, grid minimum: 0.04898 nm
period from numerical energies: 27.41 nm
SCFT period / formula at chi N = 50: 0.9690
SCFT period / formula at chi N = 100: 0.9879
SCFT period / formula at chi N = 200: 0.9978
mesh shift at chi N = 200: 0.0004 %
SCFT exponent of chi, chi N 100 to 200: 0.1810
exponent of the formula: 0.1667
EXAMPLE INPUTS (rough)
b = 0.60 nm, chi = 0.040, N = 600
v = 0.12 nm^3, T = 500 K, chi N = 24.0
STRONG-SEGREGATION RESULTS
chi^(1/6) = 0.5848, N^(2/3) = 71.14
period D: 27.41 nm (= 274.1 angstrom)
half-pitch D/2: 13.70 nm
brush height D/4: 6.85 nm
interface width w: 2.45 nm
w/(D/2): 0.179
interfacial tension: 2.82 mN/m
area per chain: 5.25 nm^2
stretching energy: 1.073 kT per chain
interfacial energy: 2.145 kT per chain
total energy: 3.218 kT = 138.6 meV per chain
cost of a 5 % wider period: 0.00779 kT per chain
NEGLECTED EFFECTS
SCFT period: 25.45 nm
  mesh shift, 28 against 40 points: 0.000000 nm
  formula minus SCFT: 7.7 % of SCFT
SCFT interface width: 3.55 nm
SCFT A fraction at A domain centre: 0.9921
SCFT energy: 4.326 kT per chain
SCFT cost of a 5 % wider period: 0.00570 kT per chain
SCFT cost of a 5 % narrower one: 0.00609 kT per chain
chi down 10 %, formula: -1.74 % in D
chi down 10 %, SCFT: -2.67 % in D
b_A = 0.63 nm, b_B = 0.57 nm: -0.22 % in formula D
capillary rms roughness: 0.97 nm
  from explicit mode sum: 0.97 nm
OK
```
